# The upper limit of the linear magnetoelectric coefficient from two susceptibilities: test program

```python
"""
Upper bound on the static linear magnetoelectric coefficient alpha (SI):
    |alpha| <= sqrt(eps0*mu0*chi_e*chi_m) = sqrt(chi_e*chi_m)/c
P = eps0*chi_e*E + alpha*H ;  mu0*M = alpha*E + mu0*chi_m*H
chi_e, chi_m: SI susceptibilities at the same temperature and stress state.
The microscopic energy is linear in the applied fields; a diamagnetic
H^2 energy is treated separately. Model tests use dimensionless fields.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

eps0, mu0, c = const.epsilon_0, const.mu_0, const.c
chi_e, chi_m = 100.0, 0.001
rng = np.random.default_rng(12)


def ceiling_by_scan(electric, magnetic):
    """Largest alpha keeping the quadratic form nonnegative for all E/H."""
    def limit(log_ratio):
        ratio = np.exp(log_ratio)
        return c * 0.5 * (electric * ratio + magnetic / ratio)
    found = minimize_scalar(limit, bounds=(-10, 10), method="bounded",
                            options={"xatol": 1e-9})
    return found.fun / c, np.exp(found.x)


# Ceiling from the definition, against the closed formula.
alpha_max = np.sqrt(chi_e * chi_m) / c
scan_alpha, scan_ratio = ceiling_by_scan(eps0 * chi_e, mu0 * chi_m)
critical_ratio = np.sqrt(mu0 * chi_m / (eps0 * chi_e))
assert np.isclose(scan_alpha, alpha_max, rtol=1e-8, atol=0)
assert np.isclose(scan_ratio, critical_ratio, rtol=1e-5, atol=0)
assert abs(alpha_max * 1e9 - 1.05) < 0.01

# Positivity of the total field energy gives a weaker ceiling.
weak_max = np.sqrt((1 + chi_e) * (1 + chi_m)) / c
weak_scan, _ = ceiling_by_scan(eps0 * (1 + chi_e), mu0 * (1 + chi_m))
assert np.isclose(weak_scan, weak_max, rtol=1e-8, atol=0)
assert weak_max > alpha_max


# Thermal quantum systems: responses are derivatives of the free energy.
def random_matrix(size):
    return rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))


def free_energy(hamiltonian):
    levels = np.linalg.eigvalsh(hamiltonian)
    return levels[0] - np.log(np.sum(np.exp(-(levels - levels[0]))))


def responses(h0, p_op, m_op, dia_op, step=1e-3):
    def g(e, h):
        return free_energy(h0 - e * p_op - h * m_op + 0.5 * h * h * dia_op)
    s = step
    electric = -(g(s, 0) - 2 * g(0, 0) + g(-s, 0)) / s**2
    magnetic = -(g(0, s) - 2 * g(0, 0) + g(0, -s)) / s**2
    cross = -(g(s, s) - g(s, -s) - g(-s, s) + g(-s, -s)) / (4 * s**2)
    return electric, magnetic, cross


samples = 200
largest_quantum = 0.0
dia_violations = 0
for _ in range(samples):
    raw = [random_matrix(4) for _ in range(4)]
    h0, p_op, m_op = [(a + a.conj().T) / 2 for a in raw[:3]]
    dia_op = raw[3] @ raw[3].conj().T / 2
    xe, xm, cross = responses(h0, p_op, m_op, 0 * dia_op)
    k_squared = cross**2 / (xe * xm)
    assert k_squared <= 1 + 1e-4
    largest_quantum = max(largest_quantum, k_squared)
    xe_d, xm_d, cross_d = responses(h0, p_op, m_op, dia_op)
    levels, states = np.linalg.eigh(h0)
    weights = np.exp(-(levels - levels[0]))
    weights /= weights.sum()
    diagonal = np.einsum("ia,ij,ja->a", states.conj(), dia_op, states).real
    mean_dia = weights @ diagonal
    # Finite differences leave errors of order step squared.
    assert np.isclose(xm_d + mean_dia, xm, rtol=1e-3, atol=1e-3)
    assert cross_d**2 <= xe_d * (xm_d + mean_dia) * (1 + 1e-3)
    dia_violations += int(cross_d**2 > xe_d * xm_d)
assert dia_violations > 0

# One shared operator carrying both P and M reaches the ceiling.
xe, xm, cross = responses(h0, p_op, 0.3 * p_op, 0 * p_op)
shared_k_squared = cross**2 / (xe * xm)
assert abs(shared_k_squared - 1) < 1e-4

# Coupled internal modes: coordinate 0 is electronic and carries no M.
largest_restricted = 0.0
for _ in range(500):
    root = rng.normal(size=(3, 3))
    stiffness = root @ root.T + 0.3 * np.eye(3)
    p_vec, m_vec = rng.normal(size=3), rng.normal(size=3)
    m_vec[0] = 0.0
    q_e = np.linalg.solve(stiffness, p_vec)
    q_h = np.linalg.solve(stiffness, m_vec)
    xe, xm, cross = p_vec @ q_e, m_vec @ q_h, m_vec @ q_e
    k_squared = cross**2 / (xe * xm)
    # Minimise the energy in a unit electric field while M is held at zero.
    constrained = np.block([[stiffness, m_vec[:, None]],
                            [m_vec[None, :], np.zeros((1, 1))]])
    q_fixed = np.linalg.solve(constrained, np.append(p_vec, 0.0))[:3]
    assert np.isclose(p_vec @ q_fixed, xe * (1 - k_squared),
                      rtol=1e-8, atol=1e-9)
    frozen = p_vec[0]**2 / stiffness[0, 0]
    restricted = cross**2 / ((xe - frozen) * xm)
    assert restricted <= 1 + 1e-8
    largest_restricted = max(largest_restricted, restricted)
assert largest_restricted > 0.99

# Gaussian value from separate conversions of P and H.
h_test = 1000 / (4 * np.pi)
p_gauss = alpha_max * h_test * (10 * c) / 1e4
h_gauss = h_test * 4 * np.pi / 1000
alpha_gauss = p_gauss / h_gauss
gauss_bound = np.sqrt((chi_e / (4 * np.pi)) * (chi_m / (4 * np.pi)))
assert np.isclose(alpha_gauss, gauss_bound, rtol=1e-9, atol=0)

# Device-scale responses if alpha were equal to its ceiling.
b_drive, e_drive, thickness = 1.0, 1e6, 100e-9
h_drive = b_drive / mu0
p_induced = alpha_max * h_drive
m_induced = alpha_max * e_drive
open_ratio = alpha_max / (eps0 * (1 + chi_e))


def displacement(field):
    polarisation = eps0 * chi_e * field + alpha_max * h_drive
    return (eps0 * field + polarisation) / eps0


open_field = abs(brentq(displacement, -1e8, 1e8))
assert np.isclose(open_field, open_ratio * h_drive, rtol=1e-8, atol=0)
oersted = 1000 / (4 * np.pi)
voltage_coefficient = open_ratio * oersted / 100

# Rough scales for neglected effects. chi_dia is for electrons confined to
# separate ions; chi_inf is for electrons that carry no M.
chi_dia, chi_inf = -2e-5, 5.0
p_spontaneous, breakdown = 0.9, 1e8
moment, cell_volume = 4.0, 62e-30
dia_change = np.sqrt((chi_m - chi_dia) / chi_m) - 1
electron_change = np.sqrt((chi_e - chi_inf) / chi_e) - 1
# Single domain, with the induced P along the spontaneous P.
# Quartic ferroelectric: equation of state p^3 - p = field, with p = 1 at zero.
p_reduced = 1 + p_induced / p_spontaneous
field_reduced = p_reduced**3 - p_reduced


def order(field):
    return brentq(lambda p: p**3 - p - field, 0.8, 1.3, xtol=1e-14)


def slope(field, step=1e-5):
    return (order(field + step) - order(field - step)) / (2 * step)


chi_change = slope(field_reduced) / slope(0.0) - 1
nonlinear_change = np.sqrt(1 + chi_change) - 1
moment_density = moment * const.value("Bohr magneton") / cell_volume
m_drive = chi_m * h_drive
canting = m_drive / moment_density
assert max(abs(dia_change), abs(electron_change), abs(nonlinear_change)) < 0.05
assert canting < 0.01 and open_field < 0.1 * breakdown

# Rough comparison with chromium oxide, using its own susceptibilities,
# along the spin axis at the temperature where alpha peaks.
cr_chi_e, cr_chi_m, cr_alpha = 10.0, 0.001, 4e-12
cr_ceiling = np.sqrt(cr_chi_e * cr_chi_m) / c
assert cr_alpha < cr_ceiling

print(f"electric susceptibility (SI): {chi_e:.0f}")
print(f"magnetic susceptibility (SI): {chi_m:.3f}")
print(f"speed of light: {c:.6e} m/s")
print(f"c times alpha_max: {c * alpha_max:.4f} (dimensionless)")
print(f"alpha_max, formula: {alpha_max * 1e9:.4f} ns/m")
print(f"alpha_max, field-ratio scan: {scan_alpha * 1e9:.4f} ns/m")
print(f"alpha_max, Gaussian: {alpha_gauss:.5f} (dimensionless)")
print(f"critical |E/H|: {critical_ratio:.4f} ohm")
print(f"weaker total-energy ceiling: {weak_max * 1e9:.2f} ns/m")
print(f"random quantum systems: {samples}")
print(f"largest k^2 among them: {largest_quantum:.3f}")
print(f"k^2 for one shared operator: {shared_k_squared:.5f}")
print(f"total-chi_m bound broken, mostly with total chi_m negative: {dia_violations} cases")
print(f"largest restricted ratio, coupled modes: {largest_restricted:.4f}")
print(f"magnetic drive mu0*H: {b_drive:.1f} T")
print(f"magnetic drive H: {h_drive:.4e} A/m")
print(f"induced polarisation: {p_induced * 100:.4f} uC/cm2")
print(f"electric drive: {e_drive / 1e5:.1f} kV/cm")
print(f"induced mu0*M: {m_induced * 1e3:.4f} mT")
print(f"open-circuit |E/H|: {open_ratio:.4f} ohm")
print(f"open-circuit coefficient: {voltage_coefficient:.4f} V/(cm Oe)")
print(f"open-circuit field at magnetic drive: {open_field / 1e5:.3f} kV/cm")
print(f"film thickness: {thickness * 1e9:.0f} nm")
print(f"film voltage: {open_field * thickness * 1e3:.2f} mV")
print(f"rough diamagnetic susceptibility: {chi_dia:.1e}")
print(f"ceiling change, ionic diamagnetism: {100 * dia_change:+.2f} %")
print(f"rough electronic susceptibility: {chi_inf:.0f}")
print(f"ceiling change, unshared electrons: {100 * electron_change:+.2f} %")
print(f"rough spontaneous polarisation: {p_spontaneous * 100:.0f} uC/cm2")
print(f"chi_e change, nonlinearity: {100 * chi_change:+.3f} %")
print(f"ceiling change, nonlinearity: {100 * nonlinear_change:+.3f} %")
print(f"rough moment per iron ion: {moment:.0f} Bohr magnetons")
print(f"rough volume per iron ion: {cell_volume * 1e30:.0f} cubic angstrom")
print(f"magnetisation at magnetic drive: {m_drive:.1f} A/m")
print(f"spin canting scale: {canting:.2e} rad")
print(f"rough breakdown field: {breakdown / 1e8:.1f} MV/cm")
print(f"open-circuit field / breakdown: {100 * open_field / breakdown:.2f} %")
print(f"chromium oxide rough chi_e: {cr_chi_e:.0f}")
print(f"chromium oxide rough chi_m: {cr_chi_m:.3f}")
print(f"chromium oxide rough alpha: {cr_alpha * 1e12:.0f} ps/m")
print(f"chromium oxide rough ceiling: {cr_ceiling * 1e9:.2f} ns/m")
print(f"chromium oxide alpha / ceiling: {100 * cr_alpha / cr_ceiling:.1f} %")
print("all assertions hold")
```

It prints:

```
electric susceptibility (SI): 100
magnetic susceptibility (SI): 0.001
speed of light: 2.997925e+08 m/s
c times alpha_max: 0.3162 (dimensionless)
alpha_max, formula: 1.0548 ns/m
alpha_max, field-ratio scan: 1.0548 ns/m
alpha_max, Gaussian: 0.02516 (dimensionless)
critical |E/H|: 1.1913 ohm
weaker total-energy ceiling: 33.54 ns/m
random quantum systems: 200
largest k^2 among them: 0.754
k^2 for one shared operator: 1.00000
total-chi_m bound broken, mostly with total chi_m negative: 177 cases
largest restricted ratio, coupled modes: 1.0000
magnetic drive mu0*H: 1.0 T
magnetic drive H: 7.9577e+05 A/m
induced polarisation: 0.0839 uC/cm2
electric drive: 10.0 kV/cm
induced mu0*M: 1.0548 mT
open-circuit |E/H|: 1.1795 ohm
open-circuit coefficient: 0.9386 V/(cm Oe)
open-circuit field at magnetic drive: 9.386 kV/cm
film thickness: 100 nm
film voltage: 93.86 mV
rough diamagnetic susceptibility: -2.0e-05
ceiling change, ionic diamagnetism: +1.00 %
rough electronic susceptibility: 5
ceiling change, unshared electrons: -2.53 %
rough spontaneous polarisation: 90 uC/cm2
chi_e change, nonlinearity: -0.279 %
ceiling change, nonlinearity: -0.140 %
rough moment per iron ion: 4 Bohr magnetons
rough volume per iron ion: 62 cubic angstrom
magnetisation at magnetic drive: 795.8 A/m
spin canting scale: 1.33e-03 rad
rough breakdown field: 1.0 MV/cm
open-circuit field / breakdown: 0.94 %
chromium oxide rough chi_e: 10
chromium oxide rough chi_m: 0.001
chromium oxide rough alpha: 4 ps/m
chromium oxide rough ceiling: 0.33 ns/m
chromium oxide alpha / ceiling: 1.2 %
all assertions hold
```
